**Shallow donor as a scaled hydrogen atom**

The program tests the binding energy $m/(2\varepsilon^2)$ hartree and the Bohr radius $\varepsilon/m$ bohr, where $m$ is the band mass in electron masses and $\varepsilon$ is the static dielectric constant. It diagonalizes the unscaled radial equation for three pairs of $m$ and $\varepsilon$, and asserts agreement in energy, mean radius, most probable radius and enclosed probability. For rough GaAs inputs the output gives 5.74 meV and 9.95 nm. An explicit count, asserted to agree with the volume formula within 1 percent, finds 89103 primitive cells inside the Bohr sphere. A simple-cubic lattice model is also diagonalized with 1, 2 and 4 cells per Bohr radius. With the central attraction removed, the program asserts that the error relative to the continuum binding energy decreases as the orbit grows; the output shows it falling from about 32 to 6 percent. A weak change of the central site energy shifts the level by 0.966 times the first-order continuum estimate, within the asserted tolerance of 20 percent.

## Check in Python

```python
"""Shallow donor as a scaled hydrogen atom.
Result under test: binding energy = m/(2 eps^2) hartree and
Bohr radius = eps/m bohr, for band mass m (electron masses) and
static dielectric constant eps. The envelope is exp(-r/radius).
A large orbit makes the continuum description of a lattice accurate.
GaAs inputs are rough material values; eps is a working choice.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
BOHR_NM = 1e9 * physical_constants["Bohr radius"][0]


def binding_hartree(mass, eps):
    return mass / (2 * eps**2)


def radius_bohr(mass, eps):
    return eps / mass


def enclosed_probability(x):
    """Hydrogenic 1s probability inside x Bohr radii."""
    return 1 - np.exp(-2 * x) * (1 + 2 * x + 2 * x**2)


def radial_ground_state(mass, eps, r_max=5000.0, points=10000):
    """Finite-difference s state in unscaled atomic units."""
    step = r_max / (points + 1)
    r = step * np.arange(1, points + 1)
    diagonal = 1 / (mass * step**2) - 1 / (eps * r)
    off = np.full(points - 1, -1 / (2 * mass * step**2))
    energy, vector = eigh_tridiagonal(
        diagonal, off, select="i", select_range=(0, 0),
        lapack_driver="stebz")
    weight = vector[:, 0]**2
    return energy[0], r, weight / weight.sum(), step


def lattice_donor(cells_per_radius, central_strength, box=10):
    """Simple-cubic one-band donor, in scaled hydrogen units.
    Even symmetry in x, y, z reduces the lattice to one octant.
    Central site energy is -central_strength/spacing.
    Returns energy and probability on the central site.
    """
    h = 1 / cells_per_radius
    n = box * cells_per_radius + 1
    off = np.full(n - 1, -1 / (2 * h**2))
    off[0] *= np.sqrt(2)  # normalized even combination of +1 and -1
    line = diags([off, np.full(n, 1 / h**2), off], [-1, 0, 1])
    one = identity(n)
    kinetic = (kron(kron(line, one), one)
               + kron(kron(one, line), one)
               + kron(kron(one, one), line))
    x = h * np.arange(n)
    r = np.sqrt(x[:, None, None]**2 + x[None, :, None]**2
                + x[None, None, :]**2).ravel()
    potential = np.empty_like(r)
    potential[1:] = -1 / r[1:]
    potential[0] = -central_strength / h
    hamiltonian = (kinetic + diags(potential)).tocsr()
    energy, vector = eigsh(hamiltonian, k=1, which="SA",
                           v0=np.exp(-r), ncv=40, tol=1e-7)
    return energy[0], vector[0, 0]**2


# Unscaled radial diagonalization against the scaling laws.
mass, eps = 0.067, 12.6
radial_results = []
for m_test, eps_test in [(mass, eps), (0.2, 10.0), (mass, 25.0)]:
    energy, r, weight, step = radial_ground_state(m_test, eps_test)
    radius = radius_bohr(m_test, eps_test)
    assert abs(-energy / binding_hartree(m_test, eps_test) - 1) < 1e-3
    assert abs(np.sum(r * weight) / (1.5 * radius) - 1) < 1e-3
    assert abs(r[np.argmax(weight)] - radius) < 2 * step
    for x in (1.0, 2.5):
        inside = weight[r <= x * radius].sum()
        # Tolerance covers the probability in one radial grid step.
        assert abs(inside - enclosed_probability(x)) < 0.01
    radial_results.append(-energy)

# GaAs estimate and explicit count of fcc lattice points.
lattice_nm, gap_mev, phonon_mev = 0.57, 1400.0, 36.0
binding_mev = HARTREE_MEV * binding_hartree(mass, eps)
radius_nm = BOHR_NM * radius_bohr(mass, eps)
cell_nm3 = lattice_nm**3 / 4
sphere_nm3 = 4 * np.pi * radius_nm**3 / 3
cells_formula = sphere_nm3 / cell_nm3
limit = int(np.ceil(2 * radius_nm / lattice_nm))
i = np.arange(-limit, limit + 1)
X, Y, Z = np.meshgrid(i, i, i, indexing="ij")
is_fcc = (X + Y + Z) % 2 == 0
in_sphere = X**2 + Y**2 + Z**2 <= (2 * radius_nm / lattice_nm)**2
cells_counted = np.count_nonzero(is_fcc & in_sphere)
assert abs(cells_counted / cells_formula - 1) < 0.01

x90 = brentq(lambda x: enclosed_probability(x) - 0.9, 1, 5)
central_weight = cell_nm3 / (np.pi * radius_nm**3)
k_ratio = lattice_nm / (2 * np.pi * radius_nm)
assert k_ratio < 0.05
assert binding_mev / gap_mev < 0.05
assert binding_mev < phonon_mev

# Average of 1/r over a unit cube centred on the donor.
cube_average = (3 * np.log((np.sqrt(3) + 1) / (np.sqrt(3) - 1))
                - np.pi / 2)
nodes, gauss_weights = np.polynomial.legendre.leggauss(40)
# Divide the cube into six pyramids to remove the singularity.
U, V = np.meshgrid(nodes, nodes, indexing="ij")
W = np.outer(gauss_weights, gauss_weights)
cube_quadrature = 6 * np.sum(W / np.sqrt(1 + U**2 + V**2)) / 8
assert abs(cube_average - cube_quadrature) < 1e-10

lattice_rows = []
for cells in (1, 2, 4):
    e_average, p_average = lattice_donor(cells, cube_average)
    e_removed, _ = lattice_donor(cells, 0.0)
    weight_ratio = p_average * np.pi * cells**3
    lattice_rows.append((cells, -2 * e_average, -2 * e_removed,
                         weight_ratio))
removed_errors = [abs(row[2] - 1) for row in lattice_rows]
assert removed_errors[0] > removed_errors[1] > removed_errors[2]
# Four cells per radius still leave a visible lattice correction.
assert removed_errors[2] < 0.12
assert abs(lattice_rows[2][1] - 1) < 0.02
assert abs(lattice_rows[2][3] - 1) < 0.20

# First-order shift against a directly perturbed lattice energy.
small_shift = 0.1  # scaled hartree, small beside the hopping energy
e_base, p_base = lattice_donor(4, cube_average)
e_deeper, _ = lattice_donor(4, cube_average + small_shift / 4)
actual_shift = e_base - e_deeper
continuum_shift = small_shift / (np.pi * 4**3)
assert abs(actual_shift / continuum_shift - 1) < 0.20

print("GaAs rough inputs")
print(f"band mass: {mass:.3f} electron masses")
print(f"static dielectric constant: {eps:.1f} (dimensionless)")
print(f"cubic lattice constant: {lattice_nm:.2f} nm")
print(f"band gap: {gap_mev / 1000:.1f} eV")
print(f"optical phonon energy: {phonon_mev:.0f} meV")
print("Scaled hydrogen atom")
print(f"hydrogen binding energy: {HARTREE_MEV / 2000:.4f} eV")
print(f"hydrogen Bohr radius: {BOHR_NM:.5f} nm")
print(f"energy factor m/eps^2: {mass / eps**2:.4e} (dimensionless)")
print(f"length factor eps/m: {eps / mass:.1f} (dimensionless)")
print(f"donor binding energy: {binding_mev:.2f} meV")
print(f"same from radial diagonalization: "
      f"{radial_results[0] * HARTREE_MEV:.2f} meV")
print(f"donor Bohr radius: {radius_nm:.2f} nm")
for eps_edge in (12.5, 13.0):
    edge_energy = HARTREE_MEV * binding_hartree(mass, eps_edge)
    edge_radius = BOHR_NM * radius_bohr(mass, eps_edge)
    print(f"for eps={eps_edge:.1f}: energy {edge_energy:.2f} meV, "
          f"radius {edge_radius:.2f} nm")
print("Cells and probability")
print(f"lattice constants along Bohr radius: "
      f"{radius_nm / lattice_nm:.1f}")
print(f"primitive cell volume: {cell_nm3:.4f} nm^3")
print(f"Bohr sphere volume: {sphere_nm3:.0f} nm^3")
print(f"primitive cells from volume: {cells_formula:.0f}")
print(f"primitive cells counted: {cells_counted}")
print(f"probability inside Bohr radius: "
      f"{100 * enclosed_probability(1):.1f} percent")
print(f"90 percent radius: {x90:.2f} Bohr radii = "
      f"{x90 * radius_nm:.1f} nm")
print(f"primitive cells inside 90 percent radius: "
      f"{cells_formula * x90**3:.2e}")
print(f"central-cell probability: {central_weight:.2e}")
print(f"first-order shift for extra 1 eV there: "
      f"{1000 * central_weight:.4f} meV")
print("Other conditions (ratios)")
print(f"(1/Bohr radius)/(2 pi/lattice constant): {k_ratio:.4f}")
print(f"binding energy/band gap: {binding_mev / gap_mev:.4f}")
print(f"binding energy/phonon energy: {binding_mev / phonon_mev:.3f}")
print("Simple-cubic model: binding/continuum binding")
print(f"cube average of 1/r: {cube_average:.4f} / lattice constant")
for cells, average, removed, ratio in lattice_rows:
    print(f"{cells} cells per radius: average centre {average:.4f}, "
          f"removed centre {removed:.4f}")
    print(f"  central weight/continuum estimate: {ratio:.3f}")
print(f"4 cells: perturbed shift/first-order continuum shift: "
      f"{actual_shift / continuum_shift:.3f}")
print("all good")
```

Output:

```
GaAs rough inputs
band mass: 0.067 electron masses
static dielectric constant: 12.6 (dimensionless)
cubic lattice constant: 0.57 nm
band gap: 1.4 eV
optical phonon energy: 36 meV
Scaled hydrogen atom
hydrogen binding energy: 13.6057 eV
hydrogen Bohr radius: 0.05292 nm
energy factor m/eps^2: 4.2202e-04 (dimensionless)
length factor eps/m: 188.1 (dimensionless)
donor binding energy: 5.74 meV
same from radial diagonalization: 5.74 meV
donor Bohr radius: 9.95 nm
for eps=12.5: energy 5.83 meV, radius 9.87 nm
for eps=13.0: energy 5.39 meV, radius 10.27 nm
Cells and probability
lattice constants along Bohr radius: 17.5
primitive cell volume: 0.0463 nm^3
Bohr sphere volume: 4128 nm^3
primitive cells from volume: 89169
primitive cells counted: 89103
probability inside Bohr radius: 32.3 percent
90 percent radius: 2.66 Bohr radii = 26.5 nm
primitive cells inside 90 percent radius: 1.68e+06
central-cell probability: 1.50e-05
first-order shift for extra 1 eV there: 0.0150 meV
Other conditions (ratios)
(1/Bohr radius)/(2 pi/lattice constant): 0.0091
binding energy/band gap: 0.0041
binding energy/phonon energy: 0.159
Simple-cubic model: binding/continuum binding
cube average of 1/r: 2.3801 / lattice constant
1 cells per radius: average centre 1.1211, removed centre 0.6751
  central weight/continuum estimate: 0.961
2 cells per radius: average centre 1.0181, removed centre 0.8406
  central weight/continuum estimate: 0.991
4 cells per radius: average centre 1.0014, removed centre 0.9389
  central weight/continuum estimate: 0.962
4 cells: perturbed shift/first-order continuum shift: 0.966
all good
```
